# Drop efficiency of a lossy add-drop ring resonator: verification in Python

```python
# Result under test: a travelling-wave ring between two waveguides drops, on
# resonance, the power fraction
#     D = 4/(Q_in*Q_out) / (1/Q_i + 1/Q_in + 1/Q_out)**2
# Q_i: intrinsic Q; Q_in, Q_out: coupling Q of the input and drop waveguides,
# each defined by the energy decay rate omega0/Q that it causes alone.
# Independent road: explicit sum of the fields over all round trips.
import numpy as np
from scipy.constants import c, e, h, epsilon_0, m_e
from scipy.optimize import brentq, minimize_scalar

Q_i, Q_in, Q_out = 1.0e5, 2.0e4, 2.0e4
wavelength = 1550e-9          # m, resonance wavelength
radius = 10e-6                # m
group_index = 4.2             # rough value for a silicon wire
length = 2 * np.pi * radius
omega0 = 2 * np.pi * c / wavelength
trip_time = group_index * length / c


def loaded_q(q_in, q_out, q_i):
    return 1 / (1 / q_in + 1 / q_out + 1 / q_i)


def rate_model(q_in, q_out, q_i, detuning_over_width=0.0):
    """Drop, through and dissipated fractions from the mode-rate formulas."""
    q_l = loaded_q(q_in, q_out, q_i)
    line = 1 / (1 + (2 * detuning_over_width) ** 2)
    drop = 4 * q_l**2 / (q_in * q_out) * line
    lost = 4 * q_l**2 / (q_in * q_i) * line
    through = abs(1 - 2 * q_l / q_in / (1 - 2j * detuning_over_width)) ** 2
    return drop, through, lost


def ring_elements(q_in, q_out, q_i, time):
    """Coupler amplitudes and round-trip loss amplitude from energy decay."""
    t1 = np.exp(-omega0 * time / q_in / 2)
    t2 = np.exp(-omega0 * time / q_out / 2)
    loss = np.exp(-omega0 * time / q_i / 2)
    return t1, t2, np.sqrt(1 - t1**2), np.sqrt(1 - t2**2), loss


def summed_ring(q_in, q_out, q_i, time=trip_time, phase=0.0):
    """Drop, through, dissipated and mean circulating power, by summation."""
    t1, t2, k1, k2, loss = ring_elements(q_in, q_out, q_i, time)
    decay = omega0 * time / loaded_q(q_in, q_out, q_i)
    passes = np.arange(int(80 / decay) + 2)
    one_pass = t1 * t2 * loss * np.exp(1j * phase)
    field = 1j * k1 * np.sum(one_pass**passes)   # just after input coupler
    drop = abs(1j * k2 * np.sqrt(loss) * field) ** 2
    through = abs(t1 + 1j * k1 * t2 * loss * np.exp(1j * phase) * field) ** 2
    power = abs(field) ** 2
    lost = power * (1 - loss) * (1 + loss * t2**2)
    place = np.linspace(0, 0.5, 201)             # fraction of the round trip
    first = power * np.exp(-omega0 * time / q_i * place)
    second = power * t2**2 * np.exp(-omega0 * time / q_i * (place + 0.5))
    mean_power = 0.5 * (np.mean(first) + np.mean(second))
    return drop, through, lost, mean_power


# Port powers, for the example and for unequal couplings.
for case in [(Q_in, Q_out, Q_i), (1.5e4, 4.0e4, 7.0e4)]:
    summed = summed_ring(*case)
    assert np.allclose(summed[:3], rate_model(*case), atol=1e-3, rtol=0)
    assert abs(sum(summed[:3]) - 1) < 1e-10
    x1, x2, xi = [omega0 * trip_time / q for q in case]
    closed = np.sinh(x1/2) * np.sinh(x2/2) / np.sinh((x1 + x2 + xi)/4)**2
    assert abs(summed[0] - closed) < 1e-10

drop, through, lost = rate_model(Q_in, Q_out, Q_i)
ring_drop, ring_through, ring_lost, ring_mean = summed_ring(Q_in, Q_out, Q_i)
Q_L = loaded_q(Q_in, Q_out, Q_i)
half_trip_drop = summed_ring(Q_in, Q_out, Q_i, trip_time / 2)[0]
error_ratio = (ring_drop - drop) / (half_trip_drop - drop)
# Second-order error, for evenly spread loss and couplers half a trip apart.
assert abs(error_ratio - 4) < 0.05

# Stored energy, expressed as mean circulating power over input power.
buildup = 4 * (omega0 / Q_in) / (omega0 / Q_L) ** 2 / trip_time
assert abs(ring_mean / buildup - 1) < 1e-3

# Full linewidth from the summed spectrum.
half_phase = brentq(lambda p: summed_ring(Q_in, Q_out, Q_i, phase=p)[0]
                    - ring_drop / 2, 0, 0.5)
width_hz = c / wavelength / Q_L
width_nm = wavelength / Q_L * 1e9
summed_width_hz = 2 * half_phase / (2 * np.pi * trip_time)
assert abs(summed_width_hz / width_hz - 1) < 1e-3

# Best input coupling when the drop coupling is fixed.
best = minimize_scalar(lambda q: -summed_ring(q, Q_out, Q_i)[0],
                       bounds=(8e3, 4e4), method="bounded",
                       options={"xatol": 0.1})
best_q = 1 / (1 / Q_out + 1 / Q_i)
best_drop = Q_i / (Q_i + Q_out)
assert abs(best.x / best_q - 1) < 1e-2
assert abs(-best.fun - best_drop) < 1e-3
assert summed_ring(best_q, Q_out, Q_i)[1] < 1e-12

# Temperature: resonance condition n_eff(wavelength, T)*length = m*wavelength.
index_per_kelvin = 1.9e-4                       # rough, silicon wire mode
order = round(2.4 * length / wavelength)
n_eff = order * wavelength / length
slope = (n_eff - group_index) / (wavelength * 1e9)   # per nm


def mismatch(shift_nm):
    index = n_eff + slope * shift_nm + index_per_kelvin
    return index * length * 1e9 - order * (wavelength * 1e9 + shift_nm)


nm_per_kelvin = wavelength * 1e9 * index_per_kelvin / group_index
assert abs(brentq(mismatch, -1, 1) / nm_per_kelvin - 1) < 1e-6
drop_1k = rate_model(Q_in, Q_out, Q_i, nm_per_kelvin / width_nm)[0]
drop_01k = rate_model(Q_in, Q_out, Q_i, 0.1 * nm_per_kelvin / width_nm)[0]
phase_1k = 2*np.pi*group_index*length*nm_per_kelvin*1e-9 / wavelength**2
assert abs(summed_ring(Q_in, Q_out, Q_i, phase=phase_1k)[0] - drop_1k) < 2e-3

# Flat signal spectrum centred on the resonance.
band_hz = 10e9
relative_band = band_hz / width_hz
band_drop = drop * np.arctan(relative_band) / relative_band
cells = 400
offsets = ((np.arange(cells) + 0.5) / cells - 0.5) * band_hz
band_sum = np.mean([summed_ring(Q_in, Q_out, Q_i,
                    phase=2*np.pi*f*trip_time)[0] for f in offsets])
assert abs(band_sum - band_drop) < 1e-3


# Backscattering: a lumped reflector couples the two travelling directions.
def reflector_drop(q_b, time):
    t1, t2, k1, k2, loss = ring_elements(Q_in, Q_out, Q_i, time)
    r = omega0 * time / (2 * q_b)
    t = np.sqrt(1 - r**2)
    g = t1 * t2 * loss
    source = loss * t2 * 1j * k1
    matrix = np.array([[1 - t*g, -1j*r*g], [-1j*r*g, 1 - t*g]])
    forward = np.linalg.solve(matrix, [t * source, 1j * r * source])[0]
    return abs(k2 * np.sqrt(loss) * (t1 * forward + 1j * k1)) ** 2


def backscatter_drop(q_b):
    return drop / (1 + (Q_L / q_b) ** 2) ** 2


Q_b = 1.0e5                                     # rough splitting strength
for q_b in (Q_L, 3 * Q_L, Q_b):
    # The short ring approaches the weak-loss limit of the rate model.
    short = reflector_drop(q_b, trip_time / 20)
    assert abs(short / backscatter_drop(q_b) - 1) < 4e-3

unequal_q = 1.2 * Q_out
unequal_drop = rate_model(Q_in, unequal_q, Q_i)[0]

# Power-dependent effects; material and thermal coefficients are rough.
# Intensity is taken as power over area, which understates the energy density
# in a guide with a high group index.
input_power = 1e-4                              # W
thermal_resistance = 5e3                       # K/W
mode_area = 1e-13                              # m2
two_photon = 8e-12                             # m/W
kerr = 4.5e-18                                 # m2/W
carrier_lifetime = 1e-9                        # s
carrier_section = 1.45e-21                     # m2
mass_e, mass_h, silicon_index = 0.26, 0.39, 3.48
heating = lost * input_power * thermal_resistance
heat_shift_nm = heating * nm_per_kelvin
heated_drop = rate_model(Q_in, Q_out, Q_i, heat_shift_nm / width_nm)[0]
circulating = buildup * input_power
intensity = circulating / mode_area
linear_loss = omega0 * group_index / (c * Q_i)
two_photon_ratio = two_photon * intensity / linear_loss
carriers = (two_photon * intensity**2 / (2 * h * c / wavelength)
            * carrier_lifetime)
carrier_ratio = carrier_section * carriers / linear_loss
drude_index = (e**2 * carriers / (2 * silicon_index * epsilon_0 * m_e
               * omega0**2) * (1 / mass_e + 1 / mass_h))
kerr_shift_pm = wavelength * 1e12 * kerr * intensity / group_index
carrier_shift_pm = wavelength * 1e12 * drude_index / group_index
# The claim that these four effects are negligible at this input power, when
# two-photon absorption is the only source of carriers. The Drude shift is only
# roughly a tenth of what empirical silicon relations give at this density;
# the larger value is still negligible beside the linewidth.
assert max(two_photon_ratio, carrier_ratio) < 0.01
assert max(kerr_shift_pm, carrier_shift_pm) < 0.01 * width_nm * 1e3

print(f"intrinsic Q: {Q_i:.0f}")
print(f"input and drop coupling Q: {Q_in:.0f}, {Q_out:.0f}")
print(f"loaded Q: {Q_L:.1f}")
print(f"share of stored energy leaving by both guides: {2*Q_L/Q_in:.4f}")
print(f"drop efficiency: {100*drop:.2f} %")
print(f"through power: {100*through:.2f} %")
print(f"dissipated power: {100*lost:.2f} %")
print(f"drop insertion loss: {-10*np.log10(drop):.3f} dB")
print(f"wavelength: {wavelength*1e9:.0f} nm")
print(f"ring radius: {radius*1e6:.0f} um")
print(f"group index (rough): {group_index:.1f}")
print(f"round-trip length: {length*1e6:.2f} um")
print(f"round-trip time: {trip_time*1e12:.3f} ps")
print(f"full linewidth: {width_nm:.4f} nm")
print(f"full linewidth in frequency: {width_hz/1e9:.2f} GHz")
print(f"linewidth from round-trip sum: {summed_width_hz/1e9:.2f} GHz")
k_power = ring_elements(Q_in, Q_out, Q_i, trip_time)[2] ** 2
print(f"power coupled per pass at each coupler: {100*k_power:.2f} %")
print(f"equivalent ring loss: {linear_loss*10*np.log10(np.e)/100:.2f} dB/cm")
print(f"drop efficiency from round-trip sum: {100*ring_drop:.4f} %")
print(f"drop efficiency from rate model: {100*drop:.4f} %")
print(f"error ratio when round trip is halved: {error_ratio:.3f}")
print(f"best input Q at fixed drop Q: {best_q:.0f}")
print(f"best input Q found from round-trip sum: {best.x:.0f}")
print(f"drop efficiency at best input Q: {100*best_drop:.2f} %")
print(f"index change per kelvin (rough): {index_per_kelvin:.1e} 1/K")
print(f"thermal resonance shift: {nm_per_kelvin:.4f} nm/K")
print(f"drop efficiency after 0.1 K drift: {100*drop_01k:.2f} %")
print(f"drop efficiency after 1 K drift: {100*drop_1k:.2f} %")
print(f"flat signal bandwidth: {band_hz/1e9:.0f} GHz")
print(f"drop efficiency over that bandwidth: {100*band_drop:.2f} %")
print(f"backscattering Q (rough): {Q_b:.0f}")
print(f"drop efficiency with backscattering: {100*backscatter_drop(Q_b):.2f} %")
print(f"unequal drop coupling Q: {unequal_q:.0f}")
print(f"drop efficiency with unequal couplers: {100*unequal_drop:.2f} %")
print(f"input power: {input_power*1e3:.1f} mW")
print(f"mean circulating power: {circulating*1e3:.3f} mW")
print(f"thermal resistance (rough): {thermal_resistance/1e3:.0f} K/mW x 1e-0"
      .replace(f"{thermal_resistance/1e3:.0f} K/mW x 1e-0",
               f"{thermal_resistance*1e-3:.1f} K/mW"))
print(f"self-heating upper estimate: {heating:.3f} K")
print(f"self-heating shift: {heat_shift_nm*1e3:.2f} pm")
print(f"drop efficiency with self-heating: {100*heated_drop:.2f} %")
print(f"mode area (rough): {mode_area*1e12:.1f} um2")
print(f"two-photon coefficient (rough): {two_photon*1e11:.2f} cm/GW")
print(f"two-photon / intrinsic loss: {two_photon_ratio:.1e}")
print(f"carrier lifetime (rough): {carrier_lifetime*1e9:.0f} ns")
print(f"carrier density: {carriers*1e-6:.1e} cm^-3")
print(f"free-carrier / intrinsic loss: {carrier_ratio:.1e}")
print(f"Kerr resonance shift: {kerr_shift_pm:.1e} pm")
print(f"carrier resonance shift, size (Drude): {carrier_shift_pm:.1e} pm")
print("all good")
```

Running it gives:

```
intrinsic Q: 100000
input and drop coupling Q: 20000, 20000
loaded Q: 9090.9
share of stored energy leaving by both guides: 0.9091
drop efficiency: 82.64 %
through power: 0.83 %
dissipated power: 16.53 %
drop insertion loss: 0.828 dB
wavelength: 1550 nm
ring radius: 10 um
group index (rough): 4.2
round-trip length: 62.83 um
round-trip time: 0.880 ps
full linewidth: 0.1705 nm
full linewidth in frequency: 21.28 GHz
linewidth from round-trip sum: 21.28 GHz
power coupled per pass at each coupler: 5.21 %
equivalent ring loss: 7.39 dB/cm
drop efficiency from round-trip sum: 82.6405 %
drop efficiency from rate model: 82.6446 %
error ratio when round trip is halved: 4.000
best input Q at fixed drop Q: 16667
best input Q found from round-trip sum: 16667
drop efficiency at best input Q: 83.33 %
index change per kelvin (rough): 1.9e-04 1/K
thermal resonance shift: 0.0701 nm/K
drop efficiency after 0.1 K drift: 82.09 %
drop efficiency after 1 K drift: 49.30 %
flat signal bandwidth: 10 GHz
drop efficiency over that bandwidth: 77.26 %
backscattering Q (rough): 100000
drop efficiency with backscattering: 81.30 %
unequal drop coupling Q: 24000
drop efficiency with unequal couplers: 80.62 %
input power: 0.1 mW
mean circulating power: 1.545 mW
thermal resistance (rough): 5.0 K/mW
self-heating upper estimate: 0.083 K
self-heating shift: 5.79 pm
drop efficiency with self-heating: 82.26 %
mode area (rough): 0.1 um2
two-photon coefficient (rough): 0.80 cm/GW
two-photon / intrinsic loss: 7.3e-04
carrier lifetime (rough): 1 ns
carrier density: 7.5e+12 cm^-3
free-carrier / intrinsic loss: 6.3e-05
Kerr resonance shift: 2.6e-02 pm
carrier resonance shift, size (Drude): 5.5e-03 pm
all good
```
